# Forces in variational Monte Carlo: Hellmann-Feynman, Pulay and response parts: test program

```python
# Result under test, for a real trial function psi(r; R, p(R)):
#   dE/dR = <dE_L/dR> + 2 Cov(E_L, d ln psi/dR),   force F = -dE/dR
#   = Hellmann-Feynman <dH/dR> + Pulay 2 Cov(E_L, partial_R ln psi)
#     + response p'(R) * 2 Cov(E_L, partial_p ln psi).
# E_L = (H psi)/psi; averages are over psi^2; electron positions are fixed in d/dR.
# Model: one electron, charge ZA at the origin, charge ZB at z = R (atomic units).
# p is the decay parameter of both centre factors; L is their crossover length.
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, angstrom
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] / angstrom
FORCE = HARTREE / BOHR
ZA, ZB = 1.0, 1.2
R0 = 1.0 / BOHR
L = 0.5 / BOHR
E_REF = -20.0 / HARTREE
H_STEP = 1e-3

# Column numbers of the evaluated local quantities
LNPSI, EGRAD, EL, EL_R, EL_P, O_R, O_P, V_R = range(8)


def build_model(with_node):
    """Local quantities derived symbolically from ln|psi| and the Hamiltonian."""
    rho, z, R, p = sp.symbols("rho z R p", positive=True)
    r_a = sp.sqrt(rho**2 + z**2)
    r_b = sp.sqrt(rho**2 + (z - R)**2)
    lnpsi = sum(-(Z * r + p * r**2 / L) / (1 + r / L)
                for Z, r in ((ZA, r_a), (ZB, r_b)))
    if with_node:
        lnpsi += sp.log((z - R / 2)**2) / 2
    potential = -ZA / r_a - ZB / r_b + ZA * ZB / R
    grad2 = sp.diff(lnpsi, rho)**2 + sp.diff(lnpsi, z)**2
    lap = (sp.diff(lnpsi, rho, 2) + sp.diff(lnpsi, rho) / rho
           + sp.diff(lnpsi, z, 2))
    e_loc = -(lap + grad2) / 2 + potential
    columns = [lnpsi, grad2 / 2 + potential, e_loc, sp.diff(e_loc, R),
               sp.diff(e_loc, p), sp.diff(lnpsi, R), sp.diff(lnpsi, p),
               sp.diff(potential, R)]
    return sp.lambdify((rho, z, R, p), columns, "numpy", cse=True)


bonding = build_model(False)
nodal = build_model(True)

N_GRID = 80
legendre = lru_cache(maxsize=None)(np.polynomial.legendre.leggauss)
NODES, WEIGHTS = legendre(N_GRID)


def gauss(lo, hi):
    return (lo + hi) / 2 + (hi - lo) / 2 * NODES, (hi - lo) / 2 * WEIGHTS


def evaluate(model, R, p, n=N_GRID):
    """Local quantities and normalised psi^2 weights on a spheroidal grid.

    Cubic clustering at the nuclei makes even a 1/r^2 integrand vanish there.
    The sums t + below and t + above are the scaled distances to B and A.
    """
    u, wu = legendre(n)
    s, ws = (1 + u[:, None]) / 2, wu[:, None] / 2
    v, wv = u[None, :], wu[None, :]
    length = 20 / (p * R)
    t = length * s**3
    below = (1 - v)**3 * (8 + 9 * v + 3 * v**2) / 8   # 1 - eta
    above = (1 + v)**3 * (8 - 9 * v + 3 * v**2) / 8   # 1 + eta
    xi, eta = 1 + t, (15 * v - 10 * v**3 + 3 * v**5) / 8
    rho = R / 2 * np.sqrt(t * (xi + 1) * below * above)
    z = R / 2 * (1 + xi * eta)
    q = model(rho, z, R, p)
    w = (ws * 3 * length * s**2 * wv * 15 / 8 * (1 - v**2)**2
         * (t + below) * (t + above) * np.exp(2 * q[LNPSI]))
    return q, w / w.sum()


def energy(model, R, p):
    """Energy from the gradient form of the kinetic energy, without E_L."""
    q, w = evaluate(model, R, p)
    return np.sum(w * q[EGRAD])


def deviation(model, R, p):
    q, w = evaluate(model, R, p)
    return np.sum(w * (q[EL] - E_REF)**2)


def minimiser(objective, R):
    grid = np.linspace(0.2, 1.6, 15)
    i = int(np.argmin([objective(bonding, R, p) for p in grid]))
    assert 0 < i < len(grid) - 1

    def slope(p):
        return (objective(bonding, R, p + 1e-3)
                - objective(bonding, R, p - 1e-3)) / 2e-3
    return brentq(slope, grid[i - 1], grid[i + 1], xtol=1e-13)


def parts(model, R, p, dp_dR, n=N_GRID):
    q, w = evaluate(model, R, p, n)

    def mean(a):
        return np.sum(w * a)

    def cov(a, b):
        return mean((a - mean(a)) * (b - mean(b)))
    slope_p = 2 * cov(q[EL], q[O_P])
    return {"E": mean(q[EL]), "sd": np.sqrt(cov(q[EL], q[EL])),
            "HF": mean(q[V_R]), "mean_EL_R": mean(q[EL_R]),
            "mean_EL_P": mean(q[EL_P]), "pulay": 2 * cov(q[EL], q[O_R]),
            "slope_p": slope_p, "response": dp_dR * slope_p,
            "total": mean(q[EL_R] + dp_dR * q[EL_P])
            + 2 * cov(q[EL], q[O_R] + dp_dR * q[O_P]),
            "mean_O": mean(q[O_R])}


TOL = 5e-6  # hartree/bohr: finite-difference and quadrature errors
results = {}
for name, objective in (("energy-min", energy), ("deviation-min", deviation)):
    p_minus, p_mid, p_plus = [minimiser(objective, R0 + k * H_STEP)
                              for k in (-1, 0, 1)]
    dp_dR = (p_plus - p_minus) / (2 * H_STEP)
    d = parts(bonding, R0, p_mid, dp_dR)
    finer = parts(bonding, R0, p_mid, dp_dR, n=120)
    assert abs(d["HF"] - finer["HF"]) < TOL
    assert abs(d["total"] - finer["total"]) < TOL
    d["p"], d["dp"] = p_mid, dp_dR
    d["fd"] = (energy(bonding, R0 + H_STEP, p_plus)
               - energy(bonding, R0 - H_STEP, p_minus)) / (2 * H_STEP)
    frozen = (energy(bonding, R0 + H_STEP, p_mid)
              - energy(bonding, R0 - H_STEP, p_mid)) / (2 * H_STEP)
    fd_p = (energy(bonding, R0, p_mid + H_STEP)
            - energy(bonding, R0, p_mid - H_STEP)) / (2 * H_STEP)
    assert abs(d["E"] - energy(bonding, R0, p_mid)) < TOL
    assert abs(d["mean_EL_R"] - d["HF"]) < TOL
    assert abs(d["mean_EL_P"]) < TOL
    assert abs(d["total"] - d["fd"]) < TOL
    assert abs(d["HF"] + d["pulay"] - frozen) < TOL
    assert abs(d["slope_p"] - fd_p) < TOL
    assert abs(d["HF"] + d["pulay"] + d["response"] - d["fd"]) < TOL
    results[name] = d
opt, dev = results["energy-min"], results["deviation-min"]
assert abs(opt["response"]) < TOL and abs(opt["pulay"]) > 1e-4
assert abs(dev["response"]) > 2 * TOL

# The same identities with a nodal plane that moves with the nucleus
node = parts(nodal, R0, dev["p"], 0.0)
node_fd = (energy(nodal, R0 + H_STEP, dev["p"])
           - energy(nodal, R0 - H_STEP, dev["p"])) / (2 * H_STEP)
assert abs(node["mean_EL_R"] - node["HF"]) < TOL
assert abs(node["total"] - node_fd) < TOL


def full_integrand(q, d):
    return q[EL_R] + 2 * (q[EL] - d["E"]) * (q[O_R] - d["mean_O"])


def nuclear_shell(lo, hi, bare):
    """Second-moment contribution of a spherical shell around nucleus B."""
    r, wr = gauss(lo, hi)
    r, wr, mu = r[:, None], wr[:, None], NODES[None, :]
    q = bonding(r * np.sqrt(1 - mu**2), R0 + r * mu, R0, dev["p"])
    value = q[V_R] if bare else full_integrand(q, dev)
    return np.sum(wr * WEIGHTS * r**2 * np.exp(2 * q[LNPSI]) * value**2)


def node_slab(lo, hi):
    """Second-moment contribution of two slabs beside the nodal plane."""
    dist, wd = gauss(lo, hi)
    rho, wrho = gauss(0.0, 10.0)
    total = 0.0
    for side in (-1, 1):
        q = nodal(rho[None, :], R0 / 2 + side * dist[:, None], R0, dev["p"])
        total += np.sum(wd[:, None] * wrho * rho * np.exp(2 * q[LNPSI])
                        * full_integrand(q, node)**2)
    return total


# Halving the distance doubles a 1/distance divergence and halves a finite tail
eps = 1e-3
ratio_bare = nuclear_shell(eps / 2, eps, True) / nuclear_shell(eps, 2 * eps, True)
ratio_full = nuclear_shell(eps / 2, eps, False) / nuclear_shell(eps, 2 * eps, False)
eps_node = 2e-4
ratio_node = node_slab(eps_node / 2, eps_node) / node_slab(eps_node, 2 * eps_node)
assert abs(ratio_bare - 2) < 0.02
assert abs(ratio_full - 0.5) < 0.02
assert abs(ratio_node - 2) < 0.02

# Exact oscillator state: derivative of E_L has no spread, bare dH/domega has
x = sp.symbols("x", real=True)
omega = sp.symbols("omega", positive=True)
psi = sp.exp(-omega * x**2 / 2)
osc_el = sp.simplify(-sp.diff(psi, x, 2) / (2 * psi) + omega**2 * x**2 / 2)
norm = sp.integrate(psi**2, (x, -sp.oo, sp.oo))
bare = omega * x**2
bare_mean = sp.simplify(sp.integrate(psi**2 * bare, (x, -sp.oo, sp.oo)) / norm)
bare_sq = sp.integrate(psi**2 * bare**2, (x, -sp.oo, sp.oo)) / norm
bare_var = sp.simplify(bare_sq - bare_mean**2)
assert sp.diff(osc_el, x) == 0
assert sp.simplify(sp.diff(osc_el, omega) - bare_mean) == 0 and bare_var > 0

# Metropolis sampling of psi^2 with independent walkers
rng = np.random.default_rng(12345)
n_walkers, burn, n_blocks, stride = 4000, 300, 80, 8


def log_psi(pos):
    r_a = np.sqrt(np.sum(pos**2, axis=1))
    r_b = np.sqrt(pos[:, 0]**2 + pos[:, 1]**2 + (pos[:, 2] - R0)**2)
    return sum(-(Z * r + dev["p"] * r**2 / L) / (1 + r / L)
               for Z, r in ((ZA, r_a), (ZB, r_b)))


pos = rng.normal(size=(n_walkers, 3)) * 0.7 + np.array([0, 0, R0 / 2])
current = log_psi(pos)
accepted, samples = 0, []
n_steps = burn + n_blocks * stride
for step in range(1, n_steps + 1):
    trial = pos + 0.6 * rng.normal(size=pos.shape)
    new = log_psi(trial)
    accept = np.log(1 - rng.random(n_walkers)) < 2 * (new - current)
    pos[accept], current[accept] = trial[accept], new[accept]
    accepted += accept.sum()
    if step > burn and (step - burn) % stride == 0:
        q = bonding(np.hypot(pos[:, 0], pos[:, 1]), pos[:, 2], R0, dev["p"])
        samples.append([q[EL], q[EL_R] + dev["dp"] * q[EL_P],
                        q[O_R] + dev["dp"] * q[O_P]])
el, del_dR, logder = np.array(samples).transpose(1, 0, 2)
mc_mean = del_dR.mean()
mc_cov = 2 * np.mean((el - el.mean()) * (logder - logder.mean()))
linearised = del_dR + 2 * (el - el.mean()) * (logder - logder.mean())


def walker_error(a):
    return a.mean(axis=0).std(ddof=1) / np.sqrt(n_walkers)


mc_total, mc_error = mc_mean + mc_cov, walker_error(linearised)
assert abs(mc_total - dev["total"]) < 4 * mc_error
assert abs(el.mean() - dev["E"]) < 4 * walker_error(el)

print(f"charges ZA, ZB: {ZA:.1f}, {ZB:.1f} (elementary charges)")
print(f"separation R: {R0 * BOHR:.3f} angstrom")
print(f"crossover length L: {L * BOHR:.3f} angstrom")
print(f"reference energy E_ref: {E_REF * HARTREE:.3f} eV")
for name, d in results.items():
    print(f"[{name}] p: {d['p'] / BOHR:.5f} 1/angstrom")
    print(f"[{name}] dp/dR: {d['dp'] / BOHR**2:.5f} 1/angstrom^2")
    print(f"[{name}] energy: {d['E'] * HARTREE:.4f} eV")
    print(f"[{name}] standard deviation of E_L: {d['sd'] * HARTREE:.4f} eV")
    print(f"[{name}] dE/dp: {d['slope_p'] * HARTREE * BOHR:.5f} eV angstrom")
    print(f"[{name}] Hellmann-Feynman force: {-d['HF'] * FORCE:.5f} eV/angstrom")
    print(f"[{name}] Pulay force: {-d['pulay'] * FORCE:.5f} eV/angstrom")
    print(f"[{name}] response force: {-d['response'] * FORCE:.5f} eV/angstrom")
    print(f"[{name}] total force: {-d['total'] * FORCE:.5f} eV/angstrom")
    print(f"[{name}] finite-difference force: {-d['fd'] * FORCE:.5f} eV/angstrom")
    print(f"[{name}] total force, converted: {-d['total']:.6f} hartree/bohr")
print(f"[node] Hellmann-Feynman force: {-node['HF'] * FORCE:.5f} eV/angstrom")
print(f"[node] Pulay force: {-node['pulay'] * FORCE:.5f} eV/angstrom")
print(f"[node] total force: {-node['total'] * FORCE:.5f} eV/angstrom")
print(f"[node] finite-difference force: {-node_fd * FORCE:.5f} eV/angstrom")
print(f"second-moment ratio, bare derivative at nucleus: {ratio_bare:.4f}")
print(f"second-moment ratio, full integrand at nucleus: {ratio_full:.4f}")
print(f"second-moment ratio, full integrand at node: {ratio_node:.4f}")
print(f"oscillator: mean and variance of dH/domega: {bare_mean}, {bare_var}")
print(f"VMC walkers, samples per walker: {n_walkers}, {n_blocks}")
print(f"VMC acceptance: {accepted / (n_steps * n_walkers):.3f}")
print(f"VMC energy: {el.mean() * HARTREE:.4f} eV")
print(f"VMC energy error: {walker_error(el) * HARTREE:.4f} eV")
print(f"VMC force from mean of dE_L/dR: {-mc_mean * FORCE:.4f} eV/angstrom")
print(f"VMC force from covariance: {-mc_cov * FORCE:.4f} eV/angstrom")
print(f"VMC total force: {-mc_total * FORCE:.4f} eV/angstrom")
print(f"VMC total force error: {mc_error * FORCE:.4f} eV/angstrom")
print("all assertions hold")
```

Running it gives:

```
charges ZA, ZB: 1.0, 1.2 (elementary charges)
separation R: 1.000 angstrom
crossover length L: 0.500 angstrom
reference energy E_ref: -20.000 eV
[energy-min] p: 1.23832 1/angstrom
[energy-min] dp/dR: -0.38202 1/angstrom^2
[energy-min] energy: -17.9070 eV
[energy-min] standard deviation of E_L: 6.9911 eV
[energy-min] dE/dp: 0.00002 eV angstrom
[energy-min] Hellmann-Feynman force: -5.37243 eV/angstrom
[energy-min] Pulay force: 5.34856 eV/angstrom
[energy-min] response force: 0.00001 eV/angstrom
[energy-min] total force: -0.02386 eV/angstrom
[energy-min] finite-difference force: -0.02385 eV/angstrom
[energy-min] total force, converted: -0.000464 hartree/bohr
[deviation-min] p: 1.16609 1/angstrom
[deviation-min] dp/dR: -0.34488 1/angstrom^2
[deviation-min] energy: -17.8632 eV
[deviation-min] standard deviation of E_L: 6.8519 eV
[deviation-min] dE/dp: -1.23706 eV angstrom
[deviation-min] Hellmann-Feynman force: -3.79248 eV/angstrom
[deviation-min] Pulay force: 4.24232 eV/angstrom
[deviation-min] response force: -0.42664 eV/angstrom
[deviation-min] total force: 0.02321 eV/angstrom
[deviation-min] finite-difference force: 0.02321 eV/angstrom
[deviation-min] total force, converted: 0.000451 hartree/bohr
[node] Hellmann-Feynman force: 22.95455 eV/angstrom
[node] Pulay force: -1.97985 eV/angstrom
[node] total force: 20.97470 eV/angstrom
[node] finite-difference force: 20.97471 eV/angstrom
second-moment ratio, bare derivative at nucleus: 2.0033
second-moment ratio, full integrand at nucleus: 0.5041
second-moment ratio, full integrand at node: 2.0000
oscillator: mean and variance of dH/domega: 1/2, 1/2
VMC walkers, samples per walker: 4000, 80
VMC acceptance: 0.552
VMC energy: -17.8615 eV
VMC energy error: 0.0139 eV
VMC force from mean of dE_L/dR: -3.7927 eV/angstrom
VMC force from covariance: 3.8051 eV/angstrom
VMC total force: 0.0125 eV/angstrom
VMC total force error: 0.0633 eV/angstrom
all assertions hold
```
